# Annealing Decay of a Superlattice's First Zone-Boundary Miniband Gap

A superlattice consists of alternating layers of two semiconductors, repeated with period $L$ along the growth axis $z$. During annealing the layers interdiffuse, and the composition $x(z,t)$, for example the Al fraction in AlGaAs, becomes smoother. The problem is to find how the gap between the two lowest electron minibands at the zone boundary $k=\pi/L$ depends on annealing time $t$.

The assumptions are these.

- The stack is periodic and long enough for its ends to be ignored.
- The interdiffusivity $D$ is constant, so $\partial x/\partial t=D\,\partial^2x/\partial z^2$.
- The conduction-band edge is linear in composition: $V(z,t)=V_{\rm ref}+a\,x(z,t)$, with constant $a$.
- The electron has constant effective mass $m$ and no in-plane momentum.
- The periodic part of $V$ is weak. Part (d) states what it must be compared with.

The gap is evaluated for the profile frozen in after annealing for a time $t$. With $G_n=2\pi n/L$, Fourier coefficients are defined by

$$x(z,t)=\sum_n c_n(t)e^{iG_nz},\qquad c_n(t)=\frac1L\int_0^L x(z,t)\,e^{-iG_nz}\,dz ,$$

and $V_n$ is defined from $V$ in the same way.

## (a) How does each Fourier coefficient of the composition evolve?

**Solution.** Differentiate $c_n$ and use the diffusion equation:

$$\frac{dc_n}{dt}=\frac DL\int_0^L\frac{\partial^2x}{\partial z^2}\,e^{-iG_nz}\,dz .$$

For $t>0$ the profile is smooth. Integrate by parts once. The boundary term vanishes because $\partial x/\partial z$ and $e^{-iG_nz}$ both have period $L$. The derivative of the exponential is $-iG_ne^{-iG_nz}$, so

$$\frac{dc_n}{dt}=\frac{iG_nD}{L}\int_0^L\frac{\partial x}{\partial z}\,e^{-iG_nz}\,dz .$$

A second integration by parts supplies another factor $iG_n$, again without a boundary term:

$$\frac{dc_n}{dt}=(iG_n)^2D\,c_n=-G_n^2D\,c_n .$$

Therefore

$$c_n(t)=c_n(0)\,e^{-n^2t/\tau},\qquad \tau=\frac{L^2}{4\pi^2D}.$$

The mean composition $c_0$ is conserved. The third harmonic decays nine times as fast as the first, so sharp interfaces are lost long before the modulation itself. In a direct numerical solution of the diffusion equation, a fraction 0.1057 of the third harmonic survives at $t=0.25\tau$; the formula gives $e^{-2.25}=0.1054$.

## (b) What is the miniband gap at $k=\pi/L$ in a weak potential?

**Solution.** Write the Bloch state as $\psi=\sum_jA_je^{i(k+G_j)z}$. Substituting it in the Schrödinger equation and collecting equal exponentials gives

$$\left[\frac{\hbar^2(k+G_j)^2}{2m}+V_0-E\right]A_j+\sum_{l\ne j}V_{j-l}A_l=0 .$$

At $k=\pi/L$, the waves $j=0$ and $j=-1$ have wavevectors $+\pi/L$ and $-\pi/L$. Both have kinetic energy

$$E_0=\frac{\hbar^2\pi^2}{2mL^2}.$$

The next waves have wavevectors $\pm3\pi/L$ and kinetic energy $9E_0$. To first order in the potential it is enough to keep the degenerate pair:

$$(E_0+V_0-E)A_0+V_1A_{-1}=0,$$
$$V_{-1}A_0+(E_0+V_0-E)A_{-1}=0 .$$

Since $V$ is real, $V_{-1}=V_1^*$. A non-zero solution requires the determinant to vanish, $(E_0+V_0-E)^2=|V_1|^2$. Hence

$$E_\pm=E_0+V_0\pm|V_1|,\qquad \Delta=E_+-E_-=2|V_1| .$$

The two states are standing waves. One has its density concentrated where the first harmonic of the potential is high, the other where it is low.

To see that these energies are the facing edges of the two minibands, set $k=(\pi/L)(1+y)$ with small $y$. The two kinetic energies become $E_0(1\pm y)^2$, and the same determinant gives

$$E_\pm=V_0+E_0(1+y^2)\pm\sqrt{4E_0^2y^2+|V_1|^2}.$$

Expanding the root for small $y$, the lower branch changes by $E_0y^2(1-2E_0/|V_1|)$. This is negative when $|V_1|<2E_0$, so the lower branch then has a maximum at the boundary. The upper branch has a minimum there. For a stronger potential two waves no longer suffice to give the curvature, but the exact minibands of a one-dimensional periodic potential still have these facing edges at the boundary.

This gap belongs to motion along $z$. In-plane kinetic energy can be added to any state of the lower miniband, so the three-dimensional density of states has no gap between the two miniband edges.

## (c) Find the gap as a function of annealing time, and its initial value for abrupt barriers.

**Solution.** A constant contributes nothing to a coefficient with $n\ne0$. The linear band edge therefore gives $V_1(t)=a\,c_1(t)$. Combining this with (a) and (b),

$$\boxed{\Delta(t)=2|a\,c_1(0)|\,e^{-t/\tau},\qquad \tau=\frac{L^2}{4\pi^2D}}$$

to first order in the potential. The average band edge $V_0$ is constant and shifts both miniband edges equally.

Now let barriers of width $b$ and composition $x_b$ alternate with wells of composition zero. With the origin at a barrier centre,

$$c_1(0)=\frac{x_b}{L}\int_{-b/2}^{b/2}\cos\frac{2\pi z}{L}\,dz=\frac{x_b}{\pi}\sin\frac{\pi b}{L};$$

the sine part of the exponential integrates to zero by symmetry. With the band-edge step $U=ax_b>0$,

$$\Delta(0)=\frac{2U}{\pi}\sin\frac{\pi b}{L}.$$

At fixed $U$ and $L$ this is largest for $b=L/2$. For thin barriers it tends to $2Ub/L$, so the gap depends on the barrier's area $Ub$. The mass does not enter at this order, while the decay time grows as $L^2$.

The exponential law needs $c_1(0)\ne0$. Abrupt single barriers with $0<b<L$ satisfy this, but a more elaborate period might not. Part (d) includes that case.

## (d) How large is the error of the weak-potential result, and what happens to it during annealing?

**Solution.** Take a profile symmetric about a barrier centre, placed at the origin, with $V_1>0$. The coefficients are then real and

$$V=V_0+2\sum_{n\ge1}V_n\cos(G_nz).$$

At $k=\pi/L$ a convenient basis is

$$C_m=\sqrt{\tfrac2L}\cos\frac{(2m+1)\pi z}{L},\qquad S_m=\sqrt{\tfrac2L}\sin\frac{(2m+1)\pi z}{L},$$

with $m=0,1,2,\dots$ A symmetric potential does not mix cosines with sines. The product of two cosines is half the sum of the cosines of the difference and sum of their arguments; for two sines it is half the difference. For $m\ge1$ this gives

$$\langle C_m|V|C_0\rangle=V_m+V_{m+1},\qquad \langle S_m|V|S_0\rangle=V_m-V_{m+1}.$$

For $m=0$ the diagonal elements are $V_0+V_1$ and $V_0-V_1$, which reproduces part (b). State $m$ lies above state 0 by

$$[(2m+1)^2-1]E_0=4m(m+1)E_0 .$$

Second-order perturbation theory lowers the two edges by

$$\sum_{m\ge1}\frac{(V_m\pm V_{m+1})^2}{4m(m+1)E_0},$$

with the plus sign for the cosine state. The squares cancel in the difference of the edges, but the cross terms add to $4V_mV_{m+1}$. Thus

$$\Delta=2V_1-\sum_{m\ge1}\frac{V_mV_{m+1}}{m(m+1)E_0}+O(V^3).$$

For equal layers, $V_n=U\sin(n\pi/2)/(n\pi)$ at $t=0$, so every even coefficient is zero. It remains zero under constant $D$. Each product in the sum contains one even coefficient, and the second-order correction vanishes.

The third order is then needed. Consider the stage at which only $V_1$ is appreciable. The state $C_0$ couples to $C_1$ with strength $V_1$. Eliminating $C_1$ gives, through third order,

$$E_C=E_0+V_0+V_1+\frac{V_1^2}{E_C-V_0-9E_0}.$$

In the denominator $E_C-V_0\simeq E_0+V_1$, so the last term is

$$\frac{V_1^2}{-8E_0+V_1}\simeq-\frac{V_1^2}{8E_0}-\frac{V_1^3}{64E_0^2}.$$

For the sine state the diagonal term is $-V_1$, and the cubic term changes sign. Subtracting the two energies,

$$\Delta\simeq2V_1-\frac{V_1^3}{32E_0^2}=2V_1\left[1-\left(\frac{V_1}{8E_0}\right)^2\right].$$

A numerical diagonalization for a pure cosine potential with $V_1/E_0=0.50$ gives a fractional loss of 0.00389, against $(0.50/8)^2=0.00391$ from this expression.

The potential must therefore be small compared with $8E_0$, the distance to the next pair of states. The error is quadratic in $V_1/8E_0$ only when the even harmonics vanish. For abrupt unequal layers it is linear in the potential: for thin barriers all $V_n\simeq V_1$, the sum $\sum 1/[m(m+1)]=1$, and the fractional error approaches $V_1/(2E_0)$. At $V_1/(8E_0)=0.073$ the exact initial gap differs from $2V_1$ by $-0.8\%$ for $b/L=0.5$, but by $-9\%$ for $b/L=0.3$ and $-19\%$ for $b/L=0.1$. The single-harmonic fractional correction falls as $e^{-2t/\tau}$. For unequal layers the leading second-order fraction, $-V_2/(4E_0)$, falls as $e^{-4t/\tau}$. Both disappear, so $-d\ln\Delta/dt$ tends to $1/\tau$: annealing makes the nearly-free-electron description better.

If $c_1(0)=0$ while $c_2$ and $c_3$ are non-zero, the first-order gap is absent. The $m=2$ term then gives a gap $|V_2V_3|/(6E_0)$ at second order, which decays as $e^{-(4+9)t/\tau}=e^{-13t/\tau}$. This relies on constant $D$. If $D$ depends on composition, the second and third harmonics together generally generate a first harmonic, whose contribution to the gap decays only as $e^{-t/\tau}$ and dominates at late times.

## (e) Does the decay rate survive if the mass or the diffusivity depends on composition?

**Solution.** For a position-dependent mass, use the kinetic operator

$$-\frac{\hbar^2}{2}\frac{d}{dz}\frac1{m(z)}\frac d{dz}.$$

Let $\mu_n$ be the Fourier coefficients of $1/m$. Between plane waves of wavevectors $p$ and $p'$, the two derivatives give the matrix element $(\hbar^2/2)pp'\mu_n$, where $G_n=p-p'$. For $p=\pi/L$ and $p'=-\pi/L$ the product $pp'$ is negative, and the coupling becomes

$$W=V_1-\frac{\hbar^2}{2}\left(\frac{\pi}{L}\right)^2\mu_1,\qquad\Delta=2|W|$$

to first order in both modulations. If $1/m=\alpha-\beta x$, then $\mu_1=-\beta c_1$ and

$$W=\left[a+\frac{\hbar^2\pi^2\beta}{2L^2}\right]c_1 .$$

The prefactor changes and the rate does not, provided the bracket is not zero. It could vanish only if $a$ and $\beta$ had opposite signs. With $a>0$ and a heavier mass in the barrier ($\beta>0$), the gap increases. If $1/m$ is a smooth but non-linear function of $x$, it can be linearized about the mean composition once the modulation is small, and the same late rate follows under the same condition.

For a composition-dependent diffusivity, write $x=\bar x+\delta$, where $\bar x$ is the mean, and expand $D(x)=D(\bar x)+D'\delta+\dots$ Since $\delta\,\partial_z\delta=\tfrac12\partial_z(\delta^2)$,

$$\frac{\partial\delta}{\partial t}=D(\bar x)\frac{\partial^2\delta}{\partial z^2}+\frac{D'}2\frac{\partial^2(\delta^2)}{\partial z^2}+\dots$$

When the first harmonic dominates, $\delta^2$ contains harmonics 0 and 2. It affects the first harmonic through products such as $c_2c_{-1}$, with $c_2$ itself driven by $c_1^2$. The feedback on $c_1$ is thus of third order in the modulation, as is that of the next term in $D(x)$. The relative change of the rate vanishes as $|c_1|^2$. The late decay is exponential with $D=D(\bar x)$, although the early stage may leave a changed prefactor.

## (f) Evaluate the result for an annealed GaAs/AlGaAs superlattice and assess the neglected effects.

**Solution.** Take 4 nm GaAs wells and 4 nm Al$_{0.2}$Ga$_{0.8}$As barriers, so $L=8$ nm. Rough typical inputs are $a=0.80$ eV per unit Al fraction, $m=0.067$ electron masses, and $D=10^{-18}$ cm²/s $=10^{-4}$ nm²/s near 850 °C. Then

$$\tau=\frac{64\ \text{nm}^2}{4\pi^2(10^{-4}\ \text{nm}^2/\text{s})}=1.62\times10^4\ \text{s}=4.50\ \text{h}.$$

The band-edge step is $U=0.80\times0.20=0.160$ eV, and $\sin(\pi/2)=1$. Hence $V_1(0)=160/\pi=50.9$ meV and

$$\Delta(0)=101.9\ \text{meV},\qquad \Delta(t)=101.9\,e^{-t/(4.50\ \text{h})}\ \text{meV}.$$

The gap halves every $\tau\ln2=3.12$ h. With $E_0=87.7$ meV, the expansion parameter is $V_1/(8E_0)=50.9/702=0.073$, which is small.

The full constant-mass calculation diffuses the profile numerically and diagonalizes the Hamiltonian without the weak-potential approximation:

| $t/\tau$ | formula (meV) | full model (meV) |
|---|---:|---:|
| 0 | 101.86 | 101.01 |
| 1 | 37.47 | 37.45 |
| 2 | 13.785 | 13.788 |
| 4 | 1.866 | 1.867 |

Relative to the formula, the full gap on the numerical grid used is 0.84% lower at the start and 0.05% lower at $\tau$; without grid error the latter figure is 0.07%. The single-harmonic estimate, $0.073^2=0.5\%$, does not strictly apply at $t=0$, when $V_3=-V_1/3$ is still present.

At $2\tau$ the full value is slightly above the formula, contrary to the sign found in (d). This comes from the numerical grid. With $N=160$ cells per period, the second difference reduces the decay rate by the factor $[\sin(\pi/N)/(\pi/N)]^2\simeq1-\pi^2/(3N^2)$, or 0.013%. By $2\tau$ this raises the gap by 0.026%. The grid also overestimates $c_1(0)$ by the factor $(\pi/N)/\sin(\pi/N)$, or 0.006%. Together these exceed the 0.010% lowering expected from $(V_1/8E_0)^2$. Without grid error the full gap at $2\tau$ is 13.784 meV, just below the formula, so the last digits in the full-model column are not converged.

A longer period shows the failure of the approximation. Keep $U$ and equal layers but set $L=20$ nm. Then $E_0=14.0$ meV and $V_1/(8E_0)=0.45$. The formula still gives 101.9 meV initially, while the full gap is 76.1 meV, or 25% less. As annealing weakens the potential, the ratio of the full gap to $2V_1$ must rise towards one. The average decay is therefore slower than $e^{-t/\tau}$ before the exponential regime is reached.

**Comparison with real material.** The least certain input is $D$. In real GaAs/AlGaAs it depends strongly on arsenic pressure, doping and surface treatment, and $\tau$ varies as $1/D$. Temperature control matters too. For a rough activation energy of 4 eV, a furnace 5 K too hot increases $D$ by 20%. After a nominal time $\tau$, the gap is then multiplied by a further $e^{-0.20}=0.82$, falling from 37 to about 31 meV. Reported activation energies reach about 6 eV, for which $D$ rises by 32% and the gap falls to about 27 meV. By comparison, a twofold difference in $D$ between barrier and well, with its value at the mean composition held fixed, changes the gap by about 1% or less for equal layers. Exchanging wells and barriers then only shifts the profile by half a period, so reversing the contrast in $D$ leaves $|c_1|$ unchanged and the effect on $|c_1|$ linear in the contrast cancels. The gap still feels the induced second harmonic through $-V_2/(4E_0)$, which changes sign with the contrast. For $D$ exponential in $x$ and larger in the barrier, $|c_1|$ falls by 0.26% at $\tau$ and this term adds 0.36%, leaving $+0.1\%$ (and $-0.1\%$ at $2\tau$). With the contrast reversed the change at $\tau$ is $-0.6\%$, and for $D$ linear in $x$ and larger in the barrier it is about $+1\%$. For unequal layers the linear effect on $|c_1|$ does not cancel; at $b/L=0.3$ and the same $U$ the gap changes by 2 to 3%.

The constant-mass assumption mainly affects the prefactor. A barrier mass increased by 0.083 electron masses per unit Al fraction raises the gap by 11.5% initially and 10.8% at $\tau$. An alternative two-band estimate makes the mass depend on both energy and the local valence-band edge, with a band gap of 1.42 eV and a valence step of 0.09 eV. It lowers the gap by 2.4% and 2.0%. These are alternative models, not corrections to be added, and they suggest a prefactor uncertainty of order 10%. Between $2\tau$ and $3\tau$ both give the decay rate $1/\tau$ to within 0.1%.

Other effects are smaller here. Band-edge bowing of 0.20 eV, at fixed total step, changes the gap by $-0.03\%$ at $\tau$. This too relies on equal layers: the mean composition is then half that of the barriers, where the slope of the bowed band edge equals the average slope $a$, so $V_1$ is unchanged. For unequal layers the slope at the mean composition differs from $a$, and the prefactor changes accordingly. Treating diffusion as hopping between 28 atomic layers per period lowers the rate by 0.4%. The diffusion length $\sqrt{2Dt}$ at $2\tau$ is $L/\pi=2.55$ nm, about a third of a period, so loss from the ends of a finite stack mainly concerns its outer periods.

Temperature of use limits what the gap means in practice. It equals the thermal energy at 300 K, 25.9 meV, after 6.2 h of annealing. For a rough scattering time of 0.2 ps, the collision broadening $\hbar/\tau_{\rm s}$ is 3.3 meV, which the gap reaches after 15.5 h. Beyond that time the formula still describes the ideal band structure, but the two miniband edges are no longer separated by more than their broadening. The numerical output below gives the remaining intermediate values.

## Calculated quantities

```
Period, barrier width: 8.0, 4.0 nm
Al fraction in barriers: 0.20
Band-edge slope: 0.80 eV per unit Al fraction
Band-edge step U: 160.0 meV
Electron mass: 0.067 electron masses
Interdiffusivity: 1.0e-18 cm2/s = 1.0e-04 nm2/s
Anneal temperature: 850 C
Decay time tau: 16211 s = 4.503 h
Gap half-life: 3.121 h
Zone-boundary energy E0: 87.69 meV
Initial V1: 50.93 meV; V1/(8 E0): 0.0726
Initial gap from formula: 101.86 meV
Gaps: formula / full constant-mass / two-band model
t=0.00 tau (0.00 h): 101.859 / 101.006 / 98.607 meV
t=0.25 tau (1.13 h): 79.328 / 79.064 / 77.343 meV
t=1.00 tau (4.50 h): 37.472 / 37.452 / 36.695 meV
t=2.00 tau (9.01 h): 13.785 / 13.788 / 13.515 meV
t=3.00 tau (13.51 h): 5.071 / 5.073 / 4.973 meV
t=4.00 tau (18.01 h): 1.866 / 1.867 / 1.830 meV
Full/formula difference at t=0: -0.84 %
Full/formula difference at tau: -0.052 %
Third-harmonic survival at 0.25 tau: 0.1057
Cosine test V1/E0: 0.50; fractional loss: 0.00389
Long period: 20.0 nm; E0: 14.03 meV
Long-period V1/(8 E0): 0.454
Long-period full initial gap: 76.07 meV
Long-period full/formula difference: -25.3 %
Mass slope: 0.083 electron masses per unit Al fraction
Varying-mass gap change at 0, tau: 11.5, 10.8 %
Varying-mass decay rate, 2 to 3 tau: 0.9999 /tau
Two-band gap, valence step: 1.42, 0.09 eV
Two-band gap change at 0, tau: -2.4, -2.0 %
Two-band decay rate, 2 to 3 tau: 0.9997 /tau
Bowing: 0.20 eV; gap change at tau: -0.031 %
Barrier/well diffusivity ratio: 2.0
Varying-D gap change at tau, 2 tau: 0.10, -0.08 %
Varying-D decay rate, 3 to 4 tau: 0.9999 /tau
Atomic layers per period: 28; rate change: -0.42 %
Activation energy: 4.0 eV; furnace error: 5 K
Diffusivity change from furnace error: 20.1 %
Thermal energy at 300 K: 25.85 meV
Gap equals thermal energy at: 6.17 h
Scattering time: 0.2 ps; broadening: 3.29 meV
Gap equals broadening at: 15.46 h
Diffusion length sqrt(2Dt) at 2 tau: 2.55 nm
```
